**Partial-wave completeness from first- and second-order level shifts**

The program perturbs a model all-electron atom and its PAW counterparts by λw(r), and compares E₁ and E₂ in E(λ) = ε + λE₁ + λ²E₂. Here ε is the valence level, w is a Gaussian of range s, and λ is in hartree. It asserts that the valence E₁ agrees for every partial-wave set and that E₂ agrees when the first-order response is added as a partial wave. It also asserts that adding the core wave reproduces the core level and the core–valence matrix element. Sums over states check the all-electron E₂, and finite differences of perturbed eigenvalues check the response equations for both kinds of atom at one range. For a perturbation constant in the sphere, the two-wave error falls by a factor of 3.78 when the energy gap is halved, near the limiting factor of 4. The output shows that adding waves does not improve E₂ steadily: judged by the largest error over the ranges, two waves lie closest to the all-electron value without its core term, while four waves produce an extra level below the valence state. With the core wave added to those four, the largest error in the full E₂ is 3.5 × 10⁻⁵ hartree⁻¹.

## Program and output

```python
"""
Test of PAW partial-wave completeness by a localized radial perturbation.

Results under test, for E(lam) = e + lam*E1 + lam^2*E2 with h -> h + lam*w(r):
  * E1 of a reference state is exact for any number of partial waves;
  * E2 is exact if the first-order response is in the partial-wave set;
  * adding the core wave makes the core-valence matrix element exact;
  * for w constant in the sphere, two waves separated by an energy gap
    leave an E2 error proportional to gap^2 when the gap is small.

Symbols: u = r R(r), s channel; v all-electron potential; v_ps smooth potential;
r_c sphere radius; phi / tilde all-electron / pseudo partial waves; residual
vectors generate the projectors. Hartree atomic units. lam is in hartree, so
E1 is dimensionless and E2 is in 1/hartree.
Discretization: spectral elements with Gauss-Lobatto-Legendre nodes.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh, null_space

DEGREE = 16
R_C = 2.0
SCREEN = 1.5
SPHERE_EDGES = [0.0, 0.4, 1.0, R_C]
ALL_EDGES = SPHERE_EDGES + [4.0, 7.0, 11.0, 16.0, 23.0, 32.0, 44.0]
RANGES = [0.25, 0.5, 1.0, 2.0, 4.0]
OFFSETS = [0.0, 1.0, 3.0, 6.0]


def lobatto(p):
    """Nodes, weights and differentiation matrix on [-1, 1]."""
    leg = Legendre.basis(p)
    inner = np.sort(np.real(leg.deriv().roots()))
    x = np.concatenate(([-1.0], inner, [1.0]))
    px = leg(x)
    weights = 2.0 / (p * (p + 1) * px**2)
    diff = np.zeros((p + 1, p + 1))
    for i in range(p + 1):
        for j in range(p + 1):
            if i != j:
                diff[i, j] = px[i] / (px[j] * (x[i] - x[j]))
    diff[0, 0] = -p * (p + 1) / 4.0
    diff[p, p] = p * (p + 1) / 4.0
    return x, weights, diff


def assemble(edges):
    """Radii, integration weights, kinetic matrix; the node r=0 is removed."""
    x, weights, diff = lobatto(DEGREE)
    size = DEGREE * (len(edges) - 1) + 1
    r, m, kin = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for k in range(len(edges) - 1):
        half = 0.5 * (edges[k + 1] - edges[k])
        part = slice(k * DEGREE, (k + 1) * DEGREE + 1)
        r[part] = edges[k] + half * (x + 1.0)
        m[part] += half * weights
        kin[part, part] += 0.5 * diff.T @ (weights[:, None] * diff) / half
    return r[1:], m[1:], kin[1:, 1:]


r, m, kin = assemble(ALL_EDGES)
r, m, kin = r[:-1], m[:-1], kin[:-1, :-1]       # u = 0 at the outer wall
r_in, m_in, kin_in = assemble(SPHERE_EDGES)
n_in = len(r_in)

# Grid check against the analytic hydrogen ground state.
e_hydrogen = eigh(kin + np.diag(-m / r), np.diag(m), eigvals_only=True)[0]
assert abs(e_hydrogen + 0.5) < 1e-8

# All-electron potential and its smooth continuation into the sphere.
v = -(1.0 + 2.0 * np.exp(-SCREEN * r)) / r
tail = 2.0 * np.exp(-SCREEN * R_C)
charge, charge1, charge2 = 1.0 + tail, -SCREEN * tail, SCREEN**2 * tail
v_edge = -charge / R_C
v_edge1 = -charge1 / R_C + charge / R_C**2
v_edge2 = -charge2 / R_C + 2 * charge1 / R_C**2 - 2 * charge / R_C**3
coef = np.linalg.solve(
    np.array([[1, R_C**2, R_C**4], [0, 2 * R_C, 4 * R_C**3],
              [0, 2, 12 * R_C**2]]),
    np.array([v_edge, v_edge1, v_edge2]))
v_ps = v.copy()
v_ps[:n_in] = coef[0] + coef[1] * r_in**2 + coef[2] * r_in**4

h_ae = kin + np.diag(m * v)
s_ae = np.diag(m)
levels, states = eigh(h_ae, s_ae)
e_core, e_val, e_3s = levels[:3]
psi_core, psi_val, psi_3s = states[:, 0], states[:, 1], states[:, 2]
h_in = kin_in + np.diag(m_in * v[:n_in])
h_in_ps = kin_in + np.diag(m_in * v_ps[:n_in])

# Odd polynomials used for pseudo partial waves.
odd = [Legendre.basis(2 * k + 1) for k in range(8)]
poly = np.array([f(r_in / R_C) for f in odd]).T
poly2 = np.array([f.deriv(2)(r_in / R_C) for f in odd]).T / R_C**2
edge_rows = np.array([[f(1.0) for f in odd],
                      [f.deriv(1)(1.0) / R_C for f in odd],
                      [f.deriv(2)(1.0) / R_C**2 for f in odd]])
free_space = null_space(edge_rows)


def make_wave(phi, energy, source=None, source_ps=None):
    """Pseudize phi, where (h - energy) phi + source = 0 in the sphere."""
    if source is None:
        source = source_ps = np.zeros(n_in)
    flux = (h_in @ phi - energy * m_in * phi + m_in * source)[-1]
    curvature = 2 * ((v[n_in - 1] - energy) * phi[-1] + source[-1])
    start = np.linalg.pinv(edge_rows) @ np.array([phi[-1], 2 * flux, curvature])
    operator = -0.5 * poly2 + (v_ps[:n_in] - energy)[:, None] * poly
    root = np.sqrt(m_in)
    shift = np.linalg.lstsq(root[:, None] * (operator @ free_space),
                            -root * (operator @ start + source_ps),
                            rcond=None)[0]
    tilde = poly @ (start + free_space @ shift)
    residual = -(h_in_ps @ tilde - energy * m_in * tilde + m_in * source_ps)
    residual[-1] += flux
    return phi, tilde, residual


def energy_wave(energy):
    """Regular all-electron solution in the sphere at a chosen energy."""
    a = h_in - energy * np.diag(m_in)
    phi = np.ones(n_in)
    phi[:-1] = np.linalg.solve(a[:-1, :-1], -a[:-1, -1])
    phi /= np.sqrt(np.sum(m_in * phi**2))
    return make_wave(phi, energy)


class PawAtom:
    def __init__(self, waves):
        self.phi = np.array([x[0] for x in waves]).T
        self.tilde = np.array([x[1] for x in waves]).T
        residuals = np.array([x[2] for x in waves]).T
        self.proj = residuals @ np.linalg.inv(self.tilde.T @ residuals)
        d = self.phi.T @ h_in @ self.phi - self.tilde.T @ h_in_ps @ self.tilde
        self.h = self.add(np.diag(m * v_ps) + kin, d)
        self.s = self.local(np.ones_like(r))

    def add(self, matrix, one_centre):
        out = matrix.copy()
        sym = 0.5 * (one_centre + one_centre.T)
        out[:n_in, :n_in] += self.proj @ sym @ self.proj.T
        return out

    def local(self, w):
        """PAW form of a local operator w(r)."""
        weight = (m_in * w[:n_in])[:, None]
        return self.add(np.diag(m * w), self.phi.T @ (weight * self.phi)
                        - self.tilde.T @ (weight * self.tilde))


def track(h, s, vec, energy):
    """Eigenpair nearest to the start, by shifted inverse iteration."""
    for _ in range(7):
        vec = np.linalg.solve(h - (energy + 1e-8) * s, s @ vec)
        vec = vec / np.sqrt(abs(vec @ s @ vec))
        energy = (vec @ h @ vec) / (vec @ s @ vec)
    return energy, vec


def shifts(h, s, w, vec, energy):
    """E1, E2 and first-order response from the linear response equation."""
    first = vec @ w @ vec
    size = len(vec)
    border = np.zeros((size + 1, size + 1))
    border[:size, :size] = h - energy * s
    border[:size, size] = border[size, :size] = s @ vec
    rhs = np.append(-(w @ vec - first * (s @ vec)), 0.0)
    response = np.linalg.solve(border, rhs)[:size]
    return first, vec @ w @ response, response


def numerical_shifts(h, s, w, vec, energy, first, step=0.005):
    """E1 and E2 from perturbed eigenvalues, with one extrapolation."""
    one, two = [], []
    for lam in (step, 2 * step):
        up = track(h + lam * w, s, vec, energy + lam * first)[0]
        down = track(h - lam * w, s, vec, energy - lam * first)[0]
        one.append((up - down) / (2 * lam))
        two.append((up + down - 2 * energy) / (2 * lam**2))
    return (4 * one[0] - one[1]) / 3, (4 * two[0] - two[1]) / 3


val_wave = make_wave(psi_val[:n_in], e_val)
core_wave = make_wave(psi_core[:n_in], e_core)
ladder = [val_wave] + [energy_wave(e_val + d) for d in OFFSETS[1:]]
atoms = {str(k): PawAtom(ladder[:k]) for k in range(1, 5)}
atoms["4+core"] = PawAtom(ladder + [core_wave])

print(f"Hydrogen check energy: {e_hydrogen:.10f} hartree")
print(f"Model: screening {SCREEN} 1/bohr, sphere radius {R_C} bohr")
print(f"Smooth potential at r=0: {coef[0]:.5f} hartree")
print(f"Core, valence, 3s levels: {e_core:.6f} {e_val:.6f} {e_3s:.6f} hartree")
print("Wave energies above valence (hartree):", *OFFSETS)
print(f"Valence norm in sphere: {np.sum(m_in * psi_val[:n_in]**2):.5f}")

pairs = {}
pairs_3s = {}
print("Set | lowest overlap eigenvalue | levels below valence | 3s (hartree)")
for name, atom in atoms.items():
    pairs[name] = track(atom.h, atom.s, psi_val, e_val)
    pairs_3s[name] = track(atom.h, atom.s, psi_3s, e_3s)
    assert abs(pairs[name][0] - e_val) < 1e-7
    scale = 1 / np.sqrt(m)
    s_min = np.linalg.eigvalsh(scale[:, None] * atom.s * scale)[0]
    shifted = atom.h - (e_val - 1e-4) * atom.s
    below = np.sum(np.linalg.eigvalsh(scale[:, None] * shifted * scale) < 0)
    print(f"{name:6s} | {s_min:.5f} | {below} | {pairs_3s[name][0]:.7f}")

e_core_paw, core_paw = track(atoms["4+core"].h, atoms["4+core"].s,
                             psi_core, e_core)
assert abs(e_core_paw - e_core) < 1e-6

table, table_3s, first_errors, response_errors = [], [], [], []
core_errors = []
for width in RANGES:
    w = np.exp(-(r / width)**2)
    w_ae = np.diag(m * w)
    first, second, response = shifts(h_ae, s_ae, w_ae, psi_val, e_val)
    # Independent value: explicit sum over all other eigenstates.
    elements = states.T @ (m * w * psi_val)
    others = np.arange(len(levels)) != 1
    explicit = np.sum(elements[others]**2 / (e_val - levels[others]))
    assert abs(explicit - second) < 1e-8
    core_term = elements[0]**2 / (e_val - e_core)
    row = [width, first, second, core_term, second - core_term]
    row_3s = [width, np.sum(m * w * psi_3s**2)]
    for name, atom in atoms.items():
        energy, vec = pairs[name]
        w_paw = atom.local(w)
        e1, e2, _ = shifts(atom.h, atom.s, w_paw, vec, energy)
        first_errors.append(abs(e1 - first))
        row.append(e2)
        vec_3s = pairs_3s[name][1]
        row_3s.append(vec_3s @ w_paw @ vec_3s)
        if name == "4+core":
            core_errors.append(abs(abs(core_paw @ w_paw @ vec)
                                   - abs(elements[0])))
    # Add the first-order response itself as a second partial wave.
    extra = make_wave(response[:n_in], e_val,
                      (w[:n_in] - first) * val_wave[0],
                      (w[:n_in] - first) * val_wave[1])
    adapted = PawAtom([val_wave, extra])
    energy, vec = track(adapted.h, adapted.s, psi_val, e_val)
    e2 = shifts(adapted.h, adapted.s, adapted.local(w), vec, energy)[1]
    response_errors.append(abs(e2 - second))
    row.append(e2)
    table.append(row)
    table_3s.append(row_3s)

table, table_3s = np.array(table), np.array(table_3s)
assert max(first_errors) < 1e-7
assert max(response_errors) < 1e-6
assert max(core_errors) < 1e-6
# Second order must detect what first order at the reference state cannot.
assert np.max(abs(table[:, 5] - table[:, 2])) > 1e-5

print("Valence, all-electron: s(bohr) | E1 | E2 | core part | E2 less core")
print("(E1 dimensionless; all E2 values in 1/hartree)")
for row in table:
    print(f"{row[0]:.2f} | {row[1]:.7f} | " +
          " | ".join(f"{x:.7f}" for x in row[2:5]))
print("Valence, PAW E2 (1/hartree): s(bohr) | 1 | 2 | 3 | 4 | 4+core | response")
for row in table:
    print(f"{row[0]:.2f} | " + " | ".join(f"{x:.7f}" for x in row[5:]))
print("Largest E2 error over ranges (1/hartree): set | to full | to less-core")
for k, name in enumerate(atoms):
    full_error = np.max(abs(table[:, 5 + k] - table[:, 2]))
    less_error = np.max(abs(table[:, 5 + k] - table[:, 4]))
    print(f"{name:6s} | {full_error:.7f} | {less_error:.7f}")
print("3s E1 (dimensionless): s(bohr) | all-electron | 1 | 2 | 3 | 4 | 4+core")
for row in table_3s:
    print(f"{row[0]:.2f} | " + " | ".join(f"{x:.8f}" for x in row[1:]))
print(f"Largest valence E1 error, all sets: {max(first_errors):.1e}")
print(f"Largest E2 error with response wave: {max(response_errors):.1e} 1/hartree")
print(f"Largest core-valence element error: {max(core_errors):.1e}")

# Perturbed eigenvalues check the response equations for both atoms.
w = np.exp(-r**2)
print("Finite differences at s=1 bohr: atom | E1 | E2 (1/hartree)")
cases = [("AE", h_ae, s_ae, np.diag(m * w), psi_val, e_val)]
for name in ("1", "3"):
    atom = atoms[name]
    cases.append(("PAW " + name, atom.h, atom.s, atom.local(w),
                  pairs[name][1], pairs[name][0]))
for label, h, s, w_matrix, vec, energy in cases:
    first, second, _ = shifts(h, s, w_matrix, vec, energy)
    fd1, fd2 = numerical_shifts(h, s, w_matrix, vec, energy, first)
    assert abs(fd1 - first) < 1e-6
    assert abs(fd2 - second) < 5e-6
    print(f"{label:6s} | {fd1:.7f} | {fd2:.6f}")

# A perturbation constant in the sphere acts there as an energy shift.
w_flat = np.where(r <= R_C, 1.0, np.exp(-((r - R_C) / 2.0)**2))
flat_ae = shifts(h_ae, s_ae, np.diag(m * w_flat), psi_val, e_val)[1]
flat_errors = []
for gap in (0.1, 0.05):
    atom = PawAtom([val_wave, energy_wave(e_val + gap)])
    energy, vec = track(atom.h, atom.s, psi_val, e_val)
    e2 = shifts(atom.h, atom.s, atom.local(w_flat), vec, energy)[1]
    flat_errors.append(e2 - flat_ae)
ratio = flat_errors[0] / flat_errors[1]
print(f"Flat perturbation, all-electron E2: {flat_ae:.7f} 1/hartree")
print(f"E2 errors, gaps 0.1 and 0.05 hartree: {flat_errors[0]:.3e} "
      f"{flat_errors[1]:.3e} 1/hartree")
print(f"Error ratio on halving the gap: {ratio:.3f}")
assert 3.0 < ratio < 5.3

print("checks complete")
```

Printed output:

```
Hydrogen check energy: -0.5000000000 hartree
Model: screening 1.5 1/bohr, sphere radius 2.0 bohr
Smooth potential at r=0: -1.21755 hartree
Core, valence, 3s levels: -2.369610 -0.222984 -0.079280 hartree
Wave energies above valence (hartree): 0.0 1.0 3.0 6.0
Valence norm in sphere: 0.15121
Set | lowest overlap eigenvalue | levels below valence | 3s (hartree)
1      | 0.78740 | 0 | -0.0793858
2      | 0.59478 | 0 | -0.0792816
3      | 0.28180 | 0 | -0.0792809
4      | 0.26144 | 1 | -0.0792797
4+core | 0.01751 | 1 | -0.0792800
Valence, all-electron: s(bohr) | E1 | E2 | core part | E2 less core
(E1 dimensionless; all E2 values in 1/hartree)
0.25 | 0.0054851 | -0.0000739 | 0.0003815 | -0.0004553
0.50 | 0.0124288 | 0.0003222 | 0.0022023 | -0.0018801
1.00 | 0.0293894 | -0.0053190 | 0.0032812 | -0.0086002
2.00 | 0.1632887 | -0.1058004 | 0.0011713 | -0.1069717
4.00 | 0.5091635 | -0.2752542 | 0.0001477 | -0.2754020
Valence, PAW E2 (1/hartree): s(bohr) | 1 | 2 | 3 | 4 | 4+core | response
0.25 | -0.0003810 | -0.0003391 | -0.0007343 | 0.0000071 | -0.0000390 | -0.0000739
0.50 | -0.0026609 | -0.0017542 | -0.0035307 | 0.0010907 | 0.0003484 | 0.0003222
1.00 | -0.0144691 | -0.0085006 | -0.0104776 | -0.0032588 | -0.0053172 | -0.0053190
2.00 | -0.1173129 | -0.1070427 | -0.1075387 | -0.1048971 | -0.1058004 | -0.1058004
4.00 | -0.2800017 | -0.2755078 | -0.2755432 | -0.2751058 | -0.2752542 | -0.2752542
Largest E2 error over ranges (1/hartree): set | to full | to less-core
1      | 0.0115125 | 0.0103412
2      | 0.0031815 | 0.0001259
3      | 0.0051585 | 0.0018773
4      | 0.0020603 | 0.0053414
4+core | 0.0000348 | 0.0032830
3s E1 (dimensionless): s(bohr) | all-electron | 1 | 2 | 3 | 4 | 4+core
0.25 | 0.00110908 | 0.00122071 | 0.00113207 | 0.00113161 | 0.00110561 | 0.00110915
0.50 | 0.00249221 | 0.00288146 | 0.00254245 | 0.00254484 | 0.00248019 | 0.00249230
1.00 | 0.00592646 | 0.00685437 | 0.00598077 | 0.00598697 | 0.00590718 | 0.00592648
2.00 | 0.02696003 | 0.02831474 | 0.02699569 | 0.02699506 | 0.02694735 | 0.02696003
4.00 | 0.07550530 | 0.07702256 | 0.07552991 | 0.07552360 | 0.07549907 | 0.07550530
Largest valence E1 error, all sets: 2.4e-12
Largest E2 error with response wave: 2.4e-12 1/hartree
Largest core-valence element error: 9.8e-13
Finite differences at s=1 bohr: atom | E1 | E2 (1/hartree)
AE     | 0.0293894 | -0.005319
PAW 1  | 0.0293894 | -0.014469
PAW 3  | 0.0293894 | -0.010478
Flat perturbation, all-electron E2: -0.5730545 1/hartree
E2 errors, gaps 0.1 and 0.05 hartree: -2.018e-06 -5.334e-07 1/hartree
Error ratio on halving the gap: 3.784
checks complete
```
